# Thermal filling of an exponential band tail at fixed Fermi level: a program that tests the result

```python
"""Fermi filling of an exponential tail of localized states.

Result under test: for g(E) = (N/E0) exp((E - Ec)/E0) on the whole energy
axis and 0 < kT < E0, the electron density at fixed Fermi level EF is
    n(T) = n(0) * x / sin(x),  x = pi kT/E0,  n(0) = N exp((EF - Ec)/E0).
Symbols: N tail density scale (cm^-3), E0 tail width (eV), Ec band edge
(taken as the zero of energy), t = kT/E0, u = (E - EF)/kT.
The parameters are rough round values for a broad-tailed amorphous
In2O3-based film; they describe no particular sample.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

K_B = const.k / const.e          # eV/K
TAIL_N = 2.0e18                  # cm^-3
WIDTH = 0.040                    # eV
FERMI = -0.20                    # eV, measured from the band edge
MASS = 0.3                       # band mass / electron mass
TEMPERATURES = (100.0, 200.0, 300.0, 400.0)


def fermi(u):
    return expit(-u)


def single_occupancy(u):
    """Mean electron number of a site: empty, spin up or spin down."""
    return 2.0 / (2.0 + np.exp(u))


def filled_tail(ef, kT, width, bottom=None, top=None, occupation=fermi):
    """Quadrature of g(E) times occupation, in cm^-3."""
    if bottom is None:
        bottom = ef - 45 * width
    if top is None:
        top = ef + 45 * kT / (1 - kT / width)
    inner = [ef - 10 * kT, ef, ef + 10 * kT]
    edges = [bottom] + [e for e in inner if bottom < e < top] + [top]

    def integrand(energy):
        g = TAIL_N / width * np.exp(energy / width)
        return g * occupation((energy - ef) / kT)

    return sum(quad(integrand, a, b, epsabs=0, epsrel=1e-11, limit=300)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def factor(t):
    return np.pi * t / np.sin(np.pi * t)


def zero_density(ef, width):
    return TAIL_N * np.exp(ef / width)


def part_above_edge(t, depth):
    """Series for the infinite-tail part above Ec, divided by n(0)."""
    m = np.arange(1, 60)
    return t * np.sum((-1.0) ** (m + 1) * np.exp(-(m - t) * depth) / (m - t))


def free_electrons(temperature):
    """Parabolic band with Fermi statistics; also the Boltzmann value."""
    depth = -FERMI / (K_B * temperature)
    thermal = 2 * np.pi * MASS * const.m_e * const.k * temperature
    band_n = 2 * (thermal / const.h**2) ** 1.5 * 1e-6
    integral = quad(lambda s: 2 * s**2 * expit(-(s**2 + depth)), 0, 7,
                    epsabs=0, epsrel=1e-11)[0]
    return band_n * 2 / np.sqrt(np.pi) * integral, band_n * np.exp(-depth)


# Zero-temperature density from the plain integral of g up to EF.
n_zero = zero_density(FERMI, WIDTH)
direct_zero = filled_tail(FERMI, 0.001, WIDTH, top=FERMI,
                          occupation=lambda u: 1.0)
assert abs(direct_zero / n_zero - 1) < 1e-9

# Main law, and the single-occupancy factor, against quadrature.
largest_error = 0.0
for t in (0.05, 0.2, 0.5, 0.75, 0.9):
    ratio = filled_tail(FERMI, t * WIDTH, WIDTH) / direct_zero
    largest_error = max(largest_error, abs(ratio / factor(t) - 1))
    site_ratio = filled_tail(FERMI, t * WIDTH, WIDTH,
                             occupation=single_occupancy) / direct_zero
    assert abs(site_ratio / (factor(t) * 2**t) - 1) < 1e-8
assert largest_error < 1e-8

# Closed rectangle around the pole at i*pi against the residue.
for t in (0.3, 0.7):
    corners = [mp.mpc(-6, 0), mp.mpc(0, 0), mp.mpc(6, 0),
               mp.mpc(6, 2 * mp.pi), mp.mpc(0, 2 * mp.pi),
               mp.mpc(-6, 2 * mp.pi), mp.mpc(-6, 0)]
    loop = mp.quad(lambda z: mp.exp(t * z) / (1 + mp.exp(z)), corners)
    residue = -mp.exp(1j * mp.pi * t)
    assert abs(loop - 2j * mp.pi * residue) < 1e-8

# Moments of the thermal window against the expansion of x/sin(x).
s = sp.symbols("s")
expansion = sp.series(sp.pi * s / sp.sin(sp.pi * s), s, 0, 8).removeO()
expansion = sp.expand(expansion)
for order in (2, 4, 6):
    moment = 2 * quad(lambda u: u**order * expit(u) * expit(-u), 0, 70,
                      epsabs=0, epsrel=1e-11, limit=300)[0]
    coefficient = float(expansion.coeff(s, order))
    assert abs(moment / float(sp.factorial(order)) / coefficient - 1) < 1e-8

# Finite value of the cut tail at kT = E0.
depth_equal = -FERMI / WIDTH
cut_equal = filled_tail(FERMI, WIDTH, WIDTH, top=0.0) / direct_zero
assert abs(cut_equal / np.log1p(np.exp(depth_equal)) - 1) < 1e-8

rows = []
for temperature in TEMPERATURES:
    kT = K_B * temperature
    t = kT / WIDTH
    depth = -FERMI / kT
    full = filled_tail(FERMI, kT, WIDTH)
    assert abs(full / (n_zero * factor(t)) - 1) < 1e-8

    # Peak of g*f found by search, against its closed form.
    search = minimize_scalar(
        lambda e: -(e / WIDTH - np.logaddexp(0, (e - FERMI) / kT)),
        bounds=(FERMI - 0.2, FERMI + 0.2), method="bounded",
        options={"xatol": 1e-10})
    peak = kT * np.log(t / (1 - t))
    assert abs(search.x - FERMI - peak) < 2e-6

    # Fermi level that keeps the density at its zero-temperature value.
    level = brentq(lambda e: np.log(filled_tail(e, kT, WIDTH) / n_zero),
                   FERMI - 0.2, FERMI + 0.01, xtol=1e-12)
    shift = -WIDTH * np.log(factor(t))
    assert abs(level - FERMI - shift) < 1e-8

    # Part of the infinite tail above the band edge.
    above = filled_tail(FERMI, kT, WIDTH, bottom=0.0) / n_zero
    assert abs(above / part_above_edge(t, depth) - 1) < 1e-7
    bound = t / (1 - t) * np.exp(-(1 - t) * depth)
    assert above < bound * (1 + 1e-7)

    cut = filled_tail(FERMI, kT, WIDTH, top=0.0)
    assert abs(cut / n_zero + above - factor(t)) < 1e-7
    free, boltzmann = free_electrons(temperature)
    assert abs(free / boltzmann - 1) < np.exp(-depth) + 1e-8

    share_up = filled_tail(FERMI, kT, WIDTH, bottom=FERMI) / full
    wider = filled_tail(FERMI, kT, WIDTH + 0.002) / full
    deep = filled_tail(FERMI, kT, WIDTH, top=-0.5) / full
    rows.append(dict(T=temperature, kT=kT, t=t, x=np.pi * t, F=factor(t),
                     n=full, peak=peak, up=share_up, shift=shift,
                     above=above, bound=bound, cut=cut, free=free,
                     site=2**t, wider=wider, deep=deep))

print(f"tail density scale N = {TAIL_N:.2e} cm^-3")
print(f"tail width E0 = {WIDTH*1e3:.1f} meV")
print(f"Fermi level below band edge = {-FERMI:.2f} eV")
print(f"band mass = {MASS:.2f} electron masses")
print(f"zero-temperature density n(0) = {n_zero:.4e} cm^-3")
print(f"temperature where kT = E0: {WIDTH/K_B:.1f} K")
print(f"cut tail at kT = E0: n/n(0) = {cut_equal:.4f}")
print(f"largest relative error of law, t 0.05-0.9: {largest_error:.0e}")
print("T (K) | kT (meV) | kT/E0 | x (rad) | sin x | x/sin x")
for r in rows:
    print(f"{r['T']:.0f} | {r['kT']*1e3:.3f} | {r['t']:.4f} | "
          f"{r['x']:.4f} | {np.sin(r['x']):.4f} | {r['F']:.4f}")
print("T (K) | n infinite tail (cm^-3) | 1+x^2/6 | 1+x^2/6+7x^4/360")
for r in rows:
    second = 1 + r['x']**2 / 6
    fourth = second + 7 * r['x']**4 / 360
    print(f"{r['T']:.0f} | {r['n']:.4e} | {second:.4f} | {fourth:.4f}")
print("T (K) | peak - EF (meV) | % above EF | EF shift, fixed n (meV)")
for r in rows:
    print(f"{r['T']:.0f} | {r['peak']*1e3:.2f} | {100*r['up']:.2f} | "
          f"{r['shift']*1e3:.2f}")
print("Band edge: T (K) | part above Ec / n(0) | its bound | cut n/n(0)")
for r in rows:
    print(f"{r['T']:.0f} | {r['above']:.3e} | {r['bound']:.3e} | "
          f"{r['cut']/n_zero:.4f}")
print("T (K) | cut tail (cm^-3) | free (cm^-3) | % of n above Ec")
for r in rows:
    print(f"{r['T']:.0f} | {r['cut']:.4e} | {r['free']:.3e} | "
          f"{100*r['above']/r['F']:.3g}")
print("Ratios to n: T (K) | one per site | E0 + 2 meV | below -0.5 eV")
for r in rows:
    print(f"{r['T']:.0f} | {r['site']:.4f} | {r['wider']:.4f} | "
          f"{r['deep']:.2e}")
print("checks complete")
```

It prints:

```
tail density scale N = 2.00e+18 cm^-3
tail width E0 = 40.0 meV
Fermi level below band edge = 0.20 eV
band mass = 0.30 electron masses
zero-temperature density n(0) = 1.3476e+16 cm^-3
temperature where kT = E0: 464.2 K
cut tail at kT = E0: n/n(0) = 5.0067
largest relative error of law, t 0.05-0.9: 8e-16
T (K) | kT (meV) | kT/E0 | x (rad) | sin x | x/sin x
100 | 8.617 | 0.2154 | 0.6768 | 0.6263 | 1.0806
200 | 17.235 | 0.4309 | 1.3536 | 0.9765 | 1.3862
300 | 25.852 | 0.6463 | 2.0304 | 0.8962 | 2.2655
400 | 34.469 | 0.8617 | 2.7072 | 0.4208 | 6.4328
T (K) | n infinite tail (cm^-3) | 1+x^2/6 | 1+x^2/6+7x^4/360
100 | 1.4562e+16 | 1.0763 | 1.0804
200 | 1.8680e+16 | 1.3054 | 1.3707
300 | 3.0530e+16 | 1.6871 | 2.0176
400 | 8.6688e+16 | 2.2215 | 3.2659
T (K) | peak - EF (meV) | % above EF | EF shift, fixed n (meV)
100 | -11.14 | 18.43 | -3.10
200 | -4.80 | 41.96 | -13.06
300 | 15.58 | 66.84 | -32.71
400 | 63.07 | 88.92 | -74.46
Band edge: T (K) | part above Ec / n(0) | its bound | cut n/n(0)
100 | 3.393e-09 | 3.393e-09 | 1.0806
200 | 1.025e-03 | 1.025e-03 | 1.3851
300 | 1.184e-01 | 1.184e-01 | 2.1471
400 | 2.793e+00 | 2.794e+00 | 3.6397
T (K) | cut tail (cm^-3) | free (cm^-3) | % of n above Ec
100 | 1.4562e+16 | 6.607e+07 | 3.14e-07
200 | 1.8666e+16 | 2.048e+13 | 0.074
300 | 2.8934e+16 | 1.800e+15 | 5.23
400 | 4.9049e+16 | 1.916e+16 | 43.4
Ratios to n: T (K) | one per site | E0 + 2 meV | below -0.5 eV
100 | 1.1611 | 1.2596 | 5.12e-04
200 | 1.3480 | 1.2284 | 3.99e-04
300 | 1.5651 | 1.1585 | 2.44e-04
400 | 1.8172 | 0.9524 | 8.60e-05
checks complete
```
